Is Thomas-Fermi screening accurate at every scattering angle?

**Q:** I am estimating the mobility of a heavily doped n-type GaN contact layer, where charged donors scatter the electrons. I use Thomas-Fermi screening in the Born cross-section. The gas is dense and degenerate, so I take the screening to be accurate at all scattering angles. Is anything wrong with that?

**A:** The density does not settle it. Thomas-Fermi theory assumes that the electrons respond to a potential of any wavevector q as they would to a uniform one. Scattering through an angle θ on the Fermi surface probes

q = 2kF sin(θ/2),

so backscattering probes q = 2kF, a wavelength of π/kF. That is not slow variation for electrons whose own wavevectors reach kF.

**Q:** Then what is the response at finite q?

**A:** Take a three-dimensional gas at zero temperature with a parabolic, isotropic band and two spin states. Apply a weak potential energy U cos(q·r). First-order perturbation theory mixes the plane wave k with k + q and k − q:

ψ = e^(ik·r) {1 + (U/2) Σ± e^(±iq·r)/(E(k) − E(k±q))}.

To first order in U, its density is

|ψ|² = 1 + U cos(q·r) Σ± 1/(E(k) − E(k±q)).

Define a positive response χ by δn = −χ U cos(q·r). Sum over occupied states, with a factor 2 for spin. The two signs contribute equally, because the occupied sphere is unchanged by k → −k. Hence

χ(q) = 4 ∫ d³k/(2π)³ f(k)/(E(k+q) − E(k)),

as a principal value. Relabelling states in half of this integral gives an equivalent form:

χ(q) = 2 ∫ d³k/(2π)³ [f(k) − f(k+q)]/[E(k+q) − E(k)].

As q → 0 the integrand becomes −df/dE, a delta function at the Fermi energy EF. The integral is then the density of states g. Since n ∝ EF^(3/2),

χ(0) = g = dn/dEF = 3n/(2EF).

Thomas-Fermi theory uses this value at every q.

**Q:** And at the wavevector of backscattering?

**A:** Put q along z and write z = kz/kF. The energy cost is

E(k+q) − E(k) = (ħ²/2m)(q² + 2q kz).

At q = 2kF it becomes 4EF(1 + z). The occupied sphere and its copy shifted by q just touch, so the exclusion principle blocks no transition apart from that single point of contact.

Since n = 2∫d³k/(2π)³ f(k), the first form of χ equals 2n times the average of 1/[4EF(1+z)] over the sphere. A slice at height z has area proportional to 1 − z², and the normalized weight is (3/4)(1 − z²). Therefore

⟨1/(1+z)⟩ = (3/4) ∫₋₁¹ (1 − z²)/(1 + z) dz = (3/4) ∫₋₁¹ (1 − z) dz = 3/2,

χ(2kF) = (2n/4EF)(3/2) = 3n/(4EF) = g/2.

The response has halved. The density cancels from the ratio χ(2kF)/g, so making the gas denser does not remove the effect. As a test that does not use perturbation theory, electrons were filled into the numerically diagonalized bands of a cosine potential of amplitude 0.004 EF. At q = 2kF their density wave gave χ/g = 0.500.

**Q:** Is this a sudden drop at 2kF, or are smaller angles affected too?

**A:** It is gradual. Let x = q/2kF, which is sin(θ/2) on the Fermi surface. The energy cost is now 4EF x(x + z), so the same average gives

χ = (2n/4EF x)(3/4) P∫₋₁¹ (1 − z²)/(x + z) dz = (g/4x) P∫₋₁¹ (1 − z²)/(x + z) dz.

Split the numerator as 1 − z² = (1 − x²) + (x − z)(x + z). The first part integrates to (1 − x²) ln|(1+x)/(1−x)|, and the second to 2x. Thus χ = gF(x), with the Lindhard function

F(x) = 1/2 + [(1 − x²)/(4x)] ln|(1+x)/(1−x)|.

For x < 1, use ln[(1+x)/(1−x)] = 2(x + x³/3 + x⁵/5 + …). Multiplying by (1 − x²)/(4x) and collecting powers gives

F = 1 + ½ Σⱼ x^(2j) [1/(2j+1) − 1/(2j−1)] = 1 − Σⱼ x^(2j)/(4j² − 1), j = 1, 2, 3, …

or F = 1 − x²/3 − x⁴/15 − … Every correction is negative, so F falls steadily from 1 in the forward direction to 1/2 at backscattering. At 90° it is already 0.81.

**Q:** Half the screening response should mean a much larger cross-section. Does it double?

**A:** Not in general, because the response is one of two terms in the denominator. Let W(q) be the total potential energy of an electron near a singly charged donor. It comes from the donor and from the induced electron density −χW:

W = −e²/(ε₀εs q²) − [e²χ/(ε₀εs q²)] W.

Here εs is the static permittivity of the lattice. Solving for W,

W = −e²/{ε₀εs [q² + kTF² F(x)]}, kTF² = e²g/(ε₀εs).

This is linear response in the random-phase approximation. The Born amplitude is −mW/(2πħ²). With the effective Bohr radius a* = 4πε₀εsħ²/(me²), it is

f = (2/a*)/[q² + kTF² F(x)].

Thomas-Fermi theory sets F = 1. That makes the denominator too large and the amplitude too small. Divide both denominators by 4kF² and define s = kTF²/(4kF²). The ratio of the Lindhard to the Thomas-Fermi cross-section is

R(θ) = [(x² + s)/(x² + sF)]².

At 180°, x = 1 and F = 1/2, so

R(180°) = [(1 + s)/(1 + s/2)]² = [2 − 1/(1 + s/2)]².

For any positive s this lies between 1 and 4.

**Q:** Is backscattering the worst angle?

**A:** Yes, within this comparison. Since x² + sF = (x² + s) − s(1 − F),

√R = 1/[1 − s(1 − F)/(x² + s)].

The angle enters through

(1 − F)/(x² + s) = [(1 − F)/x²] · [x²/(x² + s)].

The series gives (1 − F)/x² = 1/3 + x²/15 + …, which increases with x, and so does the second factor. R therefore rises from 1 in the forward direction to its largest value at 180°. Thomas-Fermi theory underestimates the Born cross-section at every nonzero angle.

**Q:** How much does that matter for my layer?

**A:** Take rough, round values for heavily doped n-type GaN: n = 10²⁰ cm⁻³, one charged donor per electron, a mass of 0.2 free-electron masses and εs = 9. Then kF = 1.436 nm⁻¹, EF = 0.393 eV and a* = 2.381 nm. Because g = mkF/(π²ħ²), we have kTF² = 4kF/(πa*), and

s = 1/(πkF a*) = 1/(π × 1.436 × 2.381) = 0.093,

R(180°) = (1.093/1.0465)² = 1.09.

The Born backward cross-section rises from 0.0087 to 0.0095 nm²/sr. Thomas-Fermi theory is low by 8% relative to the Lindhard value. The response is wrong by a factor of two, but at q = 2kF the term q² = 8.2 nm⁻² dominates kTF² = 0.77 nm⁻².

**Q:** So your objection is correct but small here. Does the mobility change by the same 9%?

**A:** By less. Relaxation of momentum weights each angle by 1 − cosθ = 2x², and sinθ dθ = 4x dx. The transport cross-section is therefore

σ = 2π ∫ (1 − cosθ)|f|² sinθ dθ = [4π/(a*²kF⁴)] ∫₀¹ x³ dx/(x² + sF)².

For F = 1, substitute y = x²:

½ ∫₀¹ y dy/(y + s)² = ½ [ln(1 + 1/s) − 1/(1 + s)] = ½ (2.463 − 0.915) = 0.774.

The prefactor is 0.521 nm², so σ = 0.40 nm². With Lindhard screening, numerical integration gives 0.425 nm². The scattering rate is nvσ and mv = ħkF, so the donor-limited mobility is

μ = e/(mnvσ) = e/(ħkF nσ).

This gives 262 cm²/Vs with Thomas-Fermi screening and 249 cm²/Vs with Lindhard screening. At fixed density and mass, the Thomas-Fermi mobility is 5% too high relative to the Lindhard one. The excess is below 9% because σ averages over angles at which R is smaller than at 180°.

**Q:** Would a lower density make the error larger?

**A:** At zero temperature, yes. Since s ∝ 1/kF ∝ n^(−1/3), going to 10¹⁹ cm⁻³ multiplies s by 2.15 and raises R(180°) to 1.19. But EF is then just 3.3 times the thermal energy at 300 K, so a zero-temperature calculation is doubtful there. With the 300 K response, an electron at kF has R(180°) = 1.17 at 10¹⁹ cm⁻³ and 1.16 at 3 × 10¹⁸ cm⁻³, so the growth stops as degeneracy is lost. The formal limit R → 4 needs s ≫ 1, or kF a* ≪ 1/π. The Coulomb strength 1/(kF a*) is then large, and neither the Born approximation nor linear screening can be trusted. In the opposite limit s ≪ 1, R(180°) ≈ 1 + s, so s itself estimates the backward error.

**Q:** At 10²⁰ cm⁻³, is the Born approximation good enough for a 9% correction to mean anything?

**A:** It is not good enough for an absolute cross-section at that precision. Solving the scattering problem by partial waves, with each screened potential held fixed, raises the backward cross-section above its Born value by about a third for either form of screening. That exceeds the difference we are discussing. The comparison survives, however: the full-wave backward ratio is 1.11. The mobilities become 222 and 209 cm²/Vs.

Linear screening also has an error. The Friedel sum rule requires the phase shifts δₗ to account for one displaced electron per donor:

(2/π) Σₗ (2l + 1) δₗ = 1.

The full phases give 1.04 for both potentials, so neither is quite self-consistent.

**Q:** And the temperature, the band shape and the exchange you left out?

**A:** At 300 K, EF is 15 times the thermal energy. For an electron at kF, the thermally smeared response leaves the backward ratio at 1.09. The other estimates are these:

- Exchange: a Hubbard local-field correction replaces F by F(1 − G), with G = q²/[2(q² + kF²)] = 0.4 at 2kF. It raises the Lindhard backward cross-section by a further 4%. Its effect at intermediate angles is larger, because G ≈ 2x² grows faster than 1 − F ≈ x²/3. The ratio to Thomas-Fermi then peaks at 1.20 near 50°, and the Born mobility falls from 249 to 225 cm²/Vs, which leaves Thomas-Fermi 17% too high. The milder form G = q²/[2(q² + 2kF²)] gives 232 cm²/Vs, or 13%.
- Nonparabolicity: a two-band estimate with a 3.4 eV gap has α = (1 − 0.2)²/3.4 = 0.19 eV⁻¹. The mass at the Fermi level grows by √(1 + 4αEF) = 1.14. Scaling s by this factor, with F unchanged, gives R(180°) = 1.10. The band shape also changes F at 2kF. The nonparabolic dispersion alone would raise it from 0.50 to 0.55 and give R(180°) = 1.09, but including the intraband Bloch overlap lowers it to 0.45 and gives 1.11. The mobility is affected more: the heavier mass shortens a* and lowers the Born values to about 217 and 205 cm²/Vs.
- Anisotropy: if one principal mass is 10% heavier than the other two, at a fixed density-of-states mass, R(180°) stays at 1.09 to two decimals along every principal axis.

**Q:** How should I set these numbers beside a real GaN layer?

**A:** The density is typical of a heavily doped contact, and far above that of a lightly doped drift region. The three-dimensional formula also does not describe the two-dimensional channel of a transistor. One assumption to check is that there is one charged centre per electron. If acceptors amount to 10% of n, neutrality requires donors at 1.1n, hence 1.2 charged centres per electron. At fixed n the Born rate rises by a factor of 1.2, and 249 becomes about 207 cm²/Vs. That outweighs the screening correction, though it leaves R unchanged.

Polar-optical phonons add a rate of roughly 6 × 10¹² s⁻¹, averaged over the thermal window around EF, against 3.5 × 10¹³ s⁻¹ from donors. Exactly at EF, where Pauli blocking is strongest, the rate is about 3 × 10¹² s⁻¹. This is an unscreened, quasi-elastic estimate with a 0.09 eV phonon and a high-frequency permittivity of 5.3. These mobilities are model values for donor scattering, not predictions of a measured mobility. The numerical output lists the remaining values.

**Q:** Then I can keep Thomas-Fermi screening for a rough mobility, but not because it is accurate at all angles.

**A:** Yes, for a degenerate three-dimensional layer with small s, when a screening error of about 5% within the random-phase approximation, and of 13 to 17% once exchange is estimated, is acceptable. The Born approximation adds an error of similar size: here, with the screened potential held fixed, it makes the mobility nearly a fifth too high for either form of screening. At large angles, what protects your estimate is the size of q² beside kTF², since the response itself is wrong by a factor of two at 2kF. At small angles q² is not large, but there F is close to 1; the exchange factor 1 − G departs from 1 faster, so intermediate angles are the least protected once exchange is included. If you need the backward cross-section to better than a fraction s, use F(x), and then go beyond the Born approximation as well, because here its error is larger than the screening correction.

Calculated quantities

```
Electron and donor density: 1e+20 cm^-3
Mass / free-electron mass: 0.2
Static relative permittivity: 9
Temperature of use: 300 K
Fermi wavevector kF: 1.436 nm^-1
Fermi energy: 0.3928 eV
Thermal energy: 0.02585 eV
Effective Bohr radius a*: 2.381 nm
Density of states g: 0.3819 eV^-1 nm^-3
TF wavevector kTF: 0.8762 nm^-1
s = kTF^2/(4 kF^2): 0.09309
F(1) from definition: 0.5
F(1) from diagonalization: 0.5
F(0.6) closed form: 0.8697
F(0.6) from diagonalization: 0.8697
Angle 30 deg: F = 0.9774, Lindhard/TF = 1.0269
Angle 60 deg: F = 0.9120, Lindhard/TF = 1.0495
Angle 90 deg: F = 0.8116, Lindhard/TF = 1.0619
Angle 120 deg: F = 0.6901, Lindhard/TF = 1.0721
Angle 180 deg: F = 0.5000, Lindhard/TF = 1.0909
Born backward cross-section, TF: 0.008678 nm^2/sr
Born backward cross-section, Lindhard: 0.009468 nm^2/sr
TF shortfall relative to Lindhard: 8.33 %
Born transport cross-section, TF: 0.4035 nm^2
Born transport cross-section, Lindhard: 0.4253 nm^2
Born donor-limited mobility, TF: 262.2 cm^2/Vs
Born donor-limited mobility, Lindhard: 248.8 cm^2/Vs
TF mobility excess: 5.39 %
Full/Born backward, TF potential: 1.315
Full/Born backward, Lindhard potential: 1.335
Full-wave backward Lindhard/TF: 1.107
Full-wave mobility, TF: 222 cm^2/Vs
Full-wave mobility, Lindhard: 208.6 cm^2/Vs
s-wave phase, momentum equation: 0.39105 rad
s-wave phase, radial equation: 0.39105 rad
Friedel sum, full TF phases: 1.041
Friedel sum, full Lindhard phases: 1.043
300 K response at q=0 / g: 0.9964
300 K response at q=2kF / g: 0.4971
300 K backward Lindhard/TF: 1.091
Hubbard extra backward factor: 1.037
Rough band gap: 3.4 eV
Nonparabolic mass factor at EF: 1.138
Backward ratio with that mass: 1.103
Ratio, 10% mass anisotropy: 1.0855 (heavy), 1.0938 (light)
Rough LO phonon: 0.09 eV, high-freq. permittivity 5.3
Donor scattering rate, Born Lindhard: 3.535e+13 s^-1
LO-phonon rate estimate: 3.4e+12 s^-1
kF times mean free path: 33.8
Lower comparison density: 1e+19 cm^-3
Backward ratio at lower density: 1.191
EF/kT at lower density, 300 K: 3.27
EF/kT at main density, 300 K: 15.2
```
